# Spin-orbit coupling and band sticking on the hcp hexagonal zone face: a numerical check

```python
"""
RESULT UNDER TEST: in a nonmagnetic hcp crystal the orbital band sticking on
the face kz = pi/c is lifted by spin-orbit coupling (SOC), except on A-L,
where levels stay fourfold counting spin.

Symbols: a, c lattice constants (nm); k wavevector (1/nm); l, m orbital
angular momentum labels; zeta atomic SOC constants (eV), H_so = zeta L.S;
M mirror z -> -z + c/2; m_x mirror x -> -x; G_y glide (y,z) -> (-y,z+c/2);
PT inversion times time reversal; g signed first-order splitting (eV).
Basis order: site, orbital |l,m>, spin. Bloch phases use atomic positions.
The parameters are rough values in the regime of hcp ytterbium.
"""
import numpy as np
from scipy.linalg import expm, block_diag
from scipy.integrate import solve_ivp
from scipy import constants as const

a, c = 0.39, 0.64
ZETA = {0: 0.0, 1: 0.20, 2: 0.05, 3: 0.40}
LEVEL = {0: 0.0, 1: 5.0, 2: 4.0}
# Bond integrals (eV) for |m| = 0, 1, 2; missing entries are zero.
HOP = {(0, 0): [-0.4], (0, 1): [0.6], (0, 2): [-0.4],
       (1, 1): [0.9, -0.1], (1, 2): [-0.6, 0.2],
       (2, 2): [-0.5, 0.25, -0.03],
       (0, 3): [0.05], (1, 3): [-0.1], (2, 3): [0.1], (3, 3): []}
SITES = np.array([[0, a / np.sqrt(3), c / 4], [0, -a / np.sqrt(3), -c / 4]])
LATTICE = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
SWAP = np.array([[0, 1], [1, 0]])


class Crystal:
    """Tight-binding hcp crystal with all shells up to lmax."""

    def __init__(self, lmax, f_level=0.0):
        self.l = np.array([l for l in range(lmax + 1)
                           for m in range(-l, l + 1)])
        self.m = np.array([m for l in range(lmax + 1)
                           for m in range(-l, l + 1)])
        self.n = n = len(self.l)
        raising = np.zeros((n, n), complex)
        for i in range(n - 1):
            if self.l[i] == self.l[i + 1]:
                l, m = self.l[i], self.m[i]
                raising[i + 1, i] = np.sqrt(l * (l + 1) - m * (m + 1))
        lowering = raising.conj().T
        self.L = [(raising + lowering) / 2, (raising - lowering) / 2j,
                  np.diag(self.m).astype(complex)]
        levels = dict(LEVEL)
        levels[3] = f_level
        self.onsite = np.diag([levels[l] for l in self.l]).astype(complex)
        self.zeta = np.array([ZETA[l] for l in self.l])
        atom_so = sum(np.kron(np.diag(self.zeta) @ self.L[i], PAULI[i] / 2)
                      for i in range(3))
        self.so = block_diag(atom_so, atom_so)
        self.bonds = self.find_bonds()

    def find_bonds(self):
        along_z = np.zeros((self.n, self.n), complex)
        for i in range(self.n):
            for j in range(self.n):
                if self.m[i] != self.m[j]:
                    continue
                li, lj = self.l[i], self.l[j]
                values = HOP[(min(li, lj), max(li, lj))]
                if abs(self.m[i]) < len(values):
                    sign = (-1) ** (li + lj) if li > lj else 1
                    along_z[i, j] = sign * values[abs(self.m[i])]
        bonds = []
        steps = range(-2, 3)
        for i in range(2):
            for j in range(2):
                for n1 in steps:
                    for n2 in steps:
                        for n3 in steps:
                            d = (SITES[j] - SITES[i]
                                 + np.array([n1, n2, n3]) @ LATTICE)
                            r = np.linalg.norm(d)
                            if 1e-6 < r < 1.1 * a:
                                theta = np.arccos(np.clip(d[2] / r, -1, 1))
                                phi = np.arctan2(d[1], d[0])
                                turn = (expm(-1j * phi * self.L[2])
                                        @ expm(-1j * theta * self.L[1]))
                                hop = turn @ along_z @ turn.conj().T
                                bonds.append((i, j, d, hop))
        return bonds

    def orbital_h(self, k):
        n = self.n
        h = np.kron(np.eye(2), self.onsite)
        for i, j, d, hop in self.bonds:
            h[i*n:(i+1)*n, j*n:(j+1)*n] += hop * np.exp(1j * np.dot(k, d))
        return h

    def h(self, k, scale=1.0):
        return np.kron(self.orbital_h(k), np.eye(2)) + scale * self.so

    def levels(self, k, scale=1.0):
        return np.linalg.eigvalsh(self.h(k, scale))

    def mirror(self, axis, shift, swaps, k):
        """Matrix of a mirror or glide that preserves k modulo G."""
        rk = np.array(k, float)
        rk[axis] *= -1
        phase = np.exp(-1j * rk[2] * shift + 1j * SITES @ (rk - k))
        site = np.diag(phase) @ (SWAP if swaps else np.eye(2))
        orbital = np.diag((-1.0) ** self.l) @ expm(-1j*np.pi*self.L[axis])
        return np.kron(site, np.kron(orbital, -1j * PAULI[axis]))

    def pt_matrix(self):
        """Unitary part of PT; complex conjugation acts first."""
        return np.kron(SWAP, np.kron(expm(-1j * np.pi * self.L[1]),
                                     -1j * PAULI[1]))

    def signed_split(self, k, scale=1.0):
        """Lowest level with M=+i minus lowest level with M=-i."""
        label = np.diag(self.mirror(2, c / 2, False, k)).imag
        h = self.h(k, scale)
        low = []
        for sign in (1, -1):
            pick = np.where(sign * label > 0.5)[0]
            low.append(np.linalg.eigvalsh(h[np.ix_(pick, pick)])[0])
        return low[0] - low[1]

    def angular_terms(self, k):
        """zeta_l <L_z>_l in the lowest mirror-even orbital state."""
        m_diag = np.diag(self.mirror(2, c / 2, False, k))
        mu = (m_diag[0::2] / (-1j)).real
        pick = np.where(mu > 0.5)[0]
        h = self.orbital_h(k)[np.ix_(pick, pick)]
        weight = np.abs(np.linalg.eigh(h)[1][:, 0]) ** 2
        l, m = np.tile(self.l, 2)[pick], np.tile(self.m, 2)[pick]
        return {s: ZETA[s] * np.sum(weight * m * (l == s)) for s in (1, 2)}


def spreads(energies):
    return np.ptp(energies.reshape(-1, 4), axis=1)


def close(x, y, tol=1e-9):
    return np.max(np.abs(x - y)) < tol


kz = np.pi / c
k_h = 4 * np.pi / (3 * a)
k_l = 2 * np.pi / (np.sqrt(3) * a)
mid_h = np.array([0.5 * k_h, 0, kz])
mid_l = np.array([0, 0.5 * k_l, kz])
general = [np.array([0.37 * k_h, 0.21 * k_l, kz]),
           np.array([0.22 * k_h, 0.48 * k_l, kz]),
           np.array([0.61 * k_h, 0.13 * k_l, kz])]
metal = Crystal(2)

# Operators are symmetries of H and obey the claimed algebra.
U = metal.pt_matrix()
one = np.eye(len(U))
assert close(U @ U.conj(), -one)
for k in general + [mid_h, mid_l]:
    H = metal.h(k)
    M = metal.mirror(2, c / 2, False, k)
    assert close(H, H.conj().T)
    assert close(M @ H, H @ M)
    assert close(U @ H.conj(), H @ U)
    assert close(M @ M, -one)
    assert close(M @ U, -U @ M.conj())
M = metal.mirror(2, c / 2, False, mid_l)
mx = metal.mirror(0, 0.0, False, mid_l)
assert close(mx @ metal.h(mid_l), metal.h(mid_l) @ mx)
assert close(mx @ M, -M @ mx)
M = metal.mirror(2, c / 2, False, mid_h)
gy = metal.mirror(1, c / 2, True, mid_h)
assert close(gy @ metal.h(mid_h), metal.h(mid_h) @ gy)
assert close(gy @ M, M @ gy)

# Degeneracies from full diagonalization, without using symmetry labels.
face_no_so = max(spreads(metal.levels(k, 0)).max() for k in general)
assert face_no_so < 1e-9
off_face = general[0] * np.array([1, 1, 0.8])
off_spread = spreads(metal.levels(off_face, 0)).max()
assert off_spread > 1e-2
smallest_gap = np.inf
for k in general:
    E = metal.levels(k)
    assert close(E[0::2], E[1::2])
    smallest_gap = min(smallest_gap, np.diff(E[0::2]).min())
assert smallest_gap > 1e-7
line_spread = 0.0
for fraction in (0, 0.25, 0.5, 0.75, 1):
    for angle in np.pi / 2 + np.arange(6) * np.pi / 3:
        k = np.array([fraction * k_l * np.cos(angle),
                      fraction * k_l * np.sin(angle), kz])
        line_spread = max(line_spread, spreads(metal.levels(k)).max())
assert line_spread < 1e-9

# Each Kramers doublet on the face has a single mirror eigenvalue.
energy, states = np.linalg.eigh(metal.h(general[0]))
M = metal.mirror(2, c / 2, False, general[0])
pair_labels = []
for first in (0, 2):
    pair = states[:, first:first + 2]
    values = np.linalg.eigvals(pair.conj().T @ M @ pair)
    assert abs(values[0] - values[1]) < 1e-6
    pair_labels.append(values[0].imag)
assert abs(pair_labels[0] + pair_labels[1]) < 1e-6

# A small exchange field removes the fourfold degeneracy on A-L.
exchange = 1e-3 * np.kron(np.eye(2 * metal.n), PAULI[2])
exchange_spread = spreads(np.linalg.eigvalsh(metal.h(mid_l) + exchange))[0]
assert exchange_spread > 1e-4

# First-order splitting, oddness across A-L, and cubic growth from A.
terms = metal.angular_terms(mid_h)
first_order = sum(terms.values())
weak = metal.signed_split(mid_h, 0.01) / 0.01
assert abs(weak / (-first_order) - 1) < 0.02
reflected = general[0] * np.array([-1, 1, 1])
assert abs(metal.signed_split(reflected)
           + metal.signed_split(general[0])) < 1e-10
near = [metal.signed_split(np.array([x * k_h, 0, kz])) for x in (0.02, 0.04)]
cubic_ratio = near[1] / near[0]
assert abs(cubic_ratio - 8) < 0.4

# Dispersion through the face; velocity is taken from the model without SOC.
E_mid = metal.levels(mid_h)
gap = E_mid[2] - E_mid[0]
pair_energy = E_mid[:4].mean()
dk = 1e-4
E_step = metal.levels(mid_h + [0, 0, dk], 0)
hv_z = (E_step[2] - E_step[0]) / (2 * dk)
q = gap / hv_z
E_q = metal.levels(mid_h + [0, 0, q])
separation = E_q[2] - E_q[0]
predicted = np.sqrt(gap**2 + (2 * hv_z * q)**2)
assert abs(separation / predicted - 1) < 0.05
hv_par = abs(metal.levels(mid_h + [dk, 0, 0])[:4].mean()
             - metal.levels(mid_h - [dk, 0, 0])[:4].mean()) / (2 * dk)

# Landau-Zener probability from the time-dependent Schroedinger equation.
delta, rate, t_end = 0.6, 1.0, 40.0


def two_level(t):
    return 0.5 * np.array([[rate * t, delta], [delta, -rate * t]])


start = np.linalg.eigh(two_level(-t_end))[1][:, 0].astype(complex)
run = solve_ivp(lambda t, y: -1j * (two_level(t) @ y), (-t_end, t_end),
                start, method="DOP853", rtol=1e-8, atol=1e-10)
upper = np.linalg.eigh(two_level(t_end))[1][:, 1]
lz_numeric = abs(np.vdot(upper, run.y[:, -1])) ** 2
lz_formula = np.exp(-np.pi * delta**2 / (2 * rate))
assert abs(lz_numeric - lz_formula) < 3e-3

# Sizes of neglected effects at the example point.
e, hbar = const.e, const.hbar
v_z, v_par = (x * e * 1e-9 / hbar for x in (hv_z, hv_par))
B0 = np.pi * (gap * e)**2 / (4 * e * hbar * v_z * v_par)
field, temperature = 10.0, 4.0
mu_B = const.physical_constants["Bohr magneton"][0]
zeeman = 2 * mu_B * field / e
thermal = const.k * temperature / e
f_offset = 1.5
with_f = Crystal(3, pair_energy + f_offset)
gap_f = abs(with_f.signed_split(mid_h))

print(f"lattice a, c = {a:.2f}, {c:.2f} nm")
print(f"levels s, p, d = {LEVEL[0]:.1f}, {LEVEL[1]:.1f}, {LEVEL[2]:.1f} eV")
print(f"zeta p, d = {ZETA[1]:.2f}, {ZETA[2]:.2f} eV")
for (l1, l2), values in HOP.items():
    if values:
        name = "spdf"[l1] + "spdf"[l2]
        print(f"hopping {name}, |m|=0,1,..: {values} eV")
print(f"kz on face = {kz:.4f} 1/nm")
print(f"distance A-H, A-L = {k_h:.4f}, {k_l:.4f} 1/nm")
print(f"max quartet spread on face, no SOC = {face_no_so:.1e} eV")
print(f"max quartet spread at 0.8 kz, no SOC = {off_spread:.4f} eV")
print(f"max quartet spread on A-L, SOC = {line_spread:.1e} eV")
print(f"min doublet gap at 3 face points = {smallest_gap*1e3:.4f} meV")
print(f"A-L spread, 1 meV exchange field = {exchange_spread*1e3:.3f} meV")
for x in (0.25, 0.5, 0.75, 1.0):
    s = metal.signed_split(np.array([x * k_h, 0, kz]))
    print(f"E(+i)-E(-i) at {x:.2f} of A-H = {s*1e3:.4f} meV")
print(f"splitting ratio near A, k doubled = {cubic_ratio:.4f}")
print(f"midpoint quartet mean energy = {pair_energy:.4f} eV")
print(f"midpoint full splitting = {gap*1e3:.4f} meV")
print(f"first-order g, p part = {terms[1]*1e3:.4f} meV")
print(f"first-order g, d part = {terms[2]*1e3:.4f} meV")
print(f"first-order g, total = {first_order*1e3:.4f} meV")
print(f"hbar v_z, hbar v_parallel = {hv_z:.4f}, {hv_par:.4f} eV nm")
print(f"v_z, v_parallel = {v_z:.3e}, {v_par:.3e} m/s")
print(f"test distance q from face = {q:.5f} 1/nm")
print(f"separation at q, full = {separation*1e3:.4f} meV")
print(f"separation at q, formula = {predicted*1e3:.4f} meV")
print(f"Landau-Zener P, integrated = {lz_numeric:.4f}")
print(f"Landau-Zener P, formula = {lz_formula:.4f}")
print(f"breakdown field B0 = {B0:.4g} T")
print(f"breakdown P at {field:.0f} T = {np.exp(-B0/field):.4f}")
print(f"Zeeman splitting at {field:.0f} T = {zeeman*1e3:.4f} meV")
print(f"thermal energy at {temperature:.0f} K = {thermal*1e3:.4f} meV")
print(f"4f centre above quartet = {f_offset:.1f} eV")
print(f"zeta 4f = {ZETA[3]:.2f} eV")
print(f"midpoint splitting with 4f = {gap_f*1e3:.4f} meV")
print("tests ok")
```

Running it gives:

```
lattice a, c = 0.39, 0.64 nm
levels s, p, d = 0.0, 5.0, 4.0 eV
zeta p, d = 0.20, 0.05 eV
hopping ss, |m|=0,1,..: [-0.4] eV
hopping sp, |m|=0,1,..: [0.6] eV
hopping sd, |m|=0,1,..: [-0.4] eV
hopping pp, |m|=0,1,..: [0.9, -0.1] eV
hopping pd, |m|=0,1,..: [-0.6, 0.2] eV
hopping dd, |m|=0,1,..: [-0.5, 0.25, -0.03] eV
hopping sf, |m|=0,1,..: [0.05] eV
hopping pf, |m|=0,1,..: [-0.1] eV
hopping df, |m|=0,1,..: [0.1] eV
kz on face = 4.9087 1/nm
distance A-H, A-L = 10.7405, 9.3015 1/nm
max quartet spread on face, no SOC = 1.0e-14 eV
max quartet spread at 0.8 kz, no SOC = 0.8680 eV
max quartet spread on A-L, SOC = 1.4e-14 eV
min doublet gap at 3 face points = 0.0583 meV
A-L spread, 1 meV exchange field = 2.000 meV
E(+i)-E(-i) at 0.25 of A-H = 0.0623 meV
E(+i)-E(-i) at 0.50 of A-H = 0.5334 meV
E(+i)-E(-i) at 0.75 of A-H = 1.3832 meV
E(+i)-E(-i) at 1.00 of A-H = -9.7234 meV
splitting ratio near A, k doubled = 8.0070
midpoint quartet mean energy = -2.2639 eV
midpoint full splitting = 0.5334 meV
first-order g, p part = -1.3114 meV
first-order g, d part = 0.7728 meV
first-order g, total = -0.5386 meV
hbar v_z, hbar v_parallel = 0.4347, 0.4669 eV nm
v_z, v_parallel = 6.604e+05, 7.094e+05 m/s
test distance q from face = 0.00123 1/nm
separation at q, full = 1.1925 meV
separation at q, formula = 1.1928 meV
Landau-Zener P, integrated = 0.5681
Landau-Zener P, formula = 0.5681
breakdown field B0 = 0.0007248 T
breakdown P at 10 T = 0.9999
Zeeman splitting at 10 T = 1.1577 meV
thermal energy at 4 K = 0.3447 meV
4f centre above quartet = 1.5 eV
zeta 4f = 0.40 eV
midpoint splitting with 4f = 4.7900 meV
tests ok
```
